**Parametric photon creation: full oscillator, loss and threshold**

The program tests the effective Hamiltonian $i\hbar(g/2)(a^{\dagger2}-a^2)$, with $g=\varepsilon\omega_0/2$, for a mode of frequency $\omega_0$ modulated at $2\omega_0$ with depth $\varepsilon$. It asserts that a numerical period average in Fock space reproduces this operator plus a number term of order $\varepsilon^2$, and that evolving the vacuum with it gives $n=\sinh^2(gt)$. The time-dependent oscillator, integrated without averaging, agrees with $\sinh^2(gt)$ to a relative difference $|n/\sinh^2(gt)-1|$ that falls from $2.4\times10^{-3}$ to $1.5\times10^{-4}$ as $\varepsilon$ goes from 0.04 to 0.01 at fixed $gt$. Further assertions cover the growth rate for a detuned drive and the threshold depth of the damped oscillator, which on resonance is $1/Q$, where $Q=\omega_0/\kappa$ and $\kappa$ is the energy decay rate. A density-matrix calculation confirms the photon number and the squeezed variance with loss above, at and below threshold. For a single 5 GHz mode, uncoupled to other modes, with $Q=2000$ and $\varepsilon=10^{-3}$, the output shows 133.4 photons after 200 ns without loss and 10.9 with loss. At half the threshold depth a steady population of 0.167 photons remains.

## Numerical verification

```python
"""Parametric photon creation in one cavity mode.

Result under test: for omega(t) = omega0*(1 + eps*sin(2*omega0*t)) the
rotating-frame Hamiltonian is i*hbar*(g/2)*(adag^2 - a^2), g = eps*omega0/2.
Vacuum gives n = sinh(g*t)^2 without loss. With energy decay rate
kappa = omega0/Q, exponential growth needs 2*g > kappa, i.e. eps > 1/Q.
Symbols: eps modulation depth, n mean photon number, Q quality factor,
delta: the drive frequency is 2*(omega0 + delta).
Tests use hbar = 1, and omega0 = 1 where the oscillator is integrated.
"""
import numpy as np
from scipy.constants import hbar, k as k_boltzmann
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def ladder(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)


def transfer_matrix(eps, delta=0.0, kappa=0.0):
    """(q, p) map over one drive period, from the equation of motion."""
    drive = 2 * (1 + delta)

    def rhs(t, y):
        q, p = y[:2], y[2:]
        w = 1 + eps * np.sin(drive * t)
        return np.concatenate([p, -w**2 * q - kappa * p])

    period = 2 * np.pi / drive
    sol = solve_ivp(rhs, (0, period), [1.0, 0.0, 0.0, 1.0],
                    method="DOP853", rtol=1e-12, atol=1e-14)
    return sol.y[:, -1].reshape(2, 2), period


def photons_full(eps, periods):
    """Photon number from vacuum, without rotating-wave approximation."""
    matrix, _ = transfer_matrix(eps)
    total = np.linalg.matrix_power(matrix, periods)
    return np.sum(total**2) / 4 - 0.5


def floquet_growth(eps, delta=0.0, kappa=0.0):
    matrix, period = transfer_matrix(eps, delta, kappa)
    return np.log(np.max(np.abs(np.linalg.eigvals(matrix)))) / period


def integrated_exponential(rate, t):
    return t if rate == 0 else np.expm1(rate * t) / rate


def photons_lossy(g, kappa, t):
    return 0.5 * g * (integrated_exponential(2 * g - kappa, t)
                      - integrated_exponential(-2 * g - kappa, t))


def lindblad_moments(g, kappa, t, size=60):
    """Photon number and variance of P from the density matrix."""
    a = ladder(size)
    ad = a.T
    number = ad @ a
    squeeze = 0.5 * g * (ad @ ad - a @ a)

    def rhs(_, y):
        rho = y.reshape(size, size)
        out = squeeze @ rho - rho @ squeeze
        out += kappa * (a @ rho @ ad - 0.5 * (number @ rho + rho @ number))
        return out.ravel()

    start = np.zeros((size, size))
    start[0, 0] = 1.0
    sol = solve_ivp(rhs, (0, t), start.ravel(), method="DOP853",
                    rtol=1e-9, atol=1e-12, t_eval=[t])
    rho = sol.y[:, -1].reshape(size, size)
    n = np.trace(number @ rho)
    m = np.trace(a @ a @ rho)
    return n, n - m + 0.5


# Period average of the interaction-picture Hamiltonian in Fock space.
eps_test = 0.05
a = ladder(12)
ad = a.T
levels = np.arange(12)
difference = levels[:, None] - levels[None, :]
average = np.zeros((12, 12), complex)
samples = np.arange(64) * np.pi / 64
for t in samples:
    w = 1 + eps_test * np.sin(2 * t)
    coupling = (w**2 - 1) / 4 * ((a + ad) @ (a + ad))
    average += coupling * np.exp(1j * difference * t) / len(samples)
effective = 1j * (eps_test / 4) * (ad @ ad - a @ a)
second_order = eps_test**2 / 8 * np.diag(2 * levels + 1)
assert np.allclose(average[:10, :10], (effective + second_order)[:10, :10],
                   atol=1e-12)

# Squeezing evolution of the vacuum by matrix exponential, g*t = 1.
a = ladder(160)
state = expm(0.5 * (a.T @ a.T - a @ a))[:, 0]
n_fock = np.sum(np.arange(160) * state**2)
assert abs(n_fock - np.sinh(1)**2) < 1e-8
assert abs(state[0]**2 - 1 / np.cosh(1)) < 1e-8

# Full oscillator against sinh^2 at equal g*t and shrinking depth.
print("Full oscillator against sinh^2(gt), no loss")
errors = []
for eps, periods in ((0.04, 32), (0.02, 64), (0.01, 128)):
    gt = eps * periods * np.pi / 2
    n_full, n_rwa = photons_full(eps, periods), np.sinh(gt)**2
    errors.append(abs(n_full / n_rwa - 1))
    assert errors[-1] < eps
    print(f" eps={eps:.2f} gt={gt:.4f} full n={n_full:.5f} "
          f"sinh^2={n_rwa:.5f} rel.error={errors[-1]:.1e}")
assert errors[0] / errors[2] > 8

# Detuned drive: exponential growth at delta = 0.5*g, none at 1.5*g.
eps_d = 0.01
g_d = eps_d / 2
growth_in = floquet_growth(eps_d, delta=0.5 * g_d)
growth_rule = np.sqrt(g_d**2 - (0.5 * g_d)**2)
growth_out = floquet_growth(eps_d, delta=1.5 * g_d)
assert abs(growth_in / growth_rule - 1) < 0.01
assert abs(growth_out) < 1e-8
print("Detuned drive, eps=0.01, amplitude growth rate divided by g")
print(f" delta=0.5g: full {growth_in / g_d:.4f}, "
      f"formula {growth_rule / g_d:.4f}")
print(f" delta=1.5g: full {abs(growth_out) / g_d:.4f}")

# Threshold depth from the damped time-dependent oscillator.
kappa_t = 0.01
thresholds = []
for delta in (0.0, kappa_t / 2):
    rule = 2 * np.sqrt(delta**2 + kappa_t**2 / 4)
    root = brentq(lambda e: floquet_growth(e, delta, kappa_t),
                  0.5 * rule, 2 * rule, xtol=1e-10)
    thresholds.append((root, rule))
assert abs(thresholds[0][0] / thresholds[0][1] - 1) < 1e-3
assert abs(thresholds[1][0] / thresholds[1][1] - 1) < 0.02
print("Threshold depth at Q=100 from the damped oscillator")
print(f" resonant: full {thresholds[0][0]:.6f}, "
      f"formula {thresholds[0][1]:.6f}")
print(f" delta=kappa/2: full {thresholds[1][0]:.6f}, "
      f"formula {thresholds[1][1]:.6f}")

# Density matrix with loss: above, at and below threshold (g = 1).
print("Density matrix with loss, g=1 (time in 1/g)")
for label, kappa, t in (("above", 1.0, 1.0), ("at", 2.0, 2.0),
                        ("below", 4.0, 10.0)):
    n_num, var_num = lindblad_moments(1.0, kappa, t)
    n_rule = photons_lossy(1.0, kappa, t)
    var_rule = 0.5 - integrated_exponential(-2 - kappa, t)
    assert abs(n_num - n_rule) < 1e-5
    assert abs(var_num - var_rule) < 1e-5
    if label == "at":
        assert abs(n_num - (t / 2 - (1 - np.exp(-4 * t)) / 8)) < 1e-5
    if label == "below":
        assert abs(n_num - 2 / (kappa**2 - 4)) < 1e-5
        assert abs(var_num - kappa / (2 * (kappa + 2))) < 1e-5
    print(f" {label}: kappa={kappa:.0f} t={t:.0f} n={n_num:.5f} "
          f"formula={n_rule:.5f} var P={var_num:.5f}")

# Worked example with round model parameters.
frequency, quality, depth = 5e9, 2000, 1e-3
duration, temperature = 200e-9, 0.020
omega0 = 2 * np.pi * frequency
g = depth * omega0 / 2
kappa = omega0 / quality
drive_periods = round(2 * frequency * duration)
n_ideal = np.sinh(g * duration)**2
n_ideal_full = photons_full(depth, drive_periods)
assert abs(n_ideal_full / n_ideal - 1) < 1e-4
n_loss = photons_lossy(g, kappa, duration)
n_at = photons_lossy(kappa / 2, kappa, duration)
depth_low = 2.5e-4
x = depth_low * quality
n_steady = x**2 / (2 * (1 - x**2))
n_late = photons_lossy(depth_low * omega0 / 2, kappa, 60 / kappa)
assert abs(n_late - n_steady) < 1e-8
n_thermal = 1 / np.expm1(hbar * omega0 / (k_boltzmann * temperature))
assert n_thermal < 1e-4

print("Worked example")
print(f" cavity frequency = {frequency / 1e9:.1f} GHz")
print(f" modulation frequency = {2 * frequency / 1e9:.1f} GHz")
print(f" quality factor Q = {quality}")
print(f" modulation depth eps = {depth:.1e}")
print(f" duration = {duration * 1e9:.0f} ns")
print(f" drive periods = {drive_periods}")
print(f" omega0 = {omega0:.4e} 1/s")
print(f" g = {g:.4e} 1/s")
print(f" kappa = {kappa:.4e} 1/s")
print(f" g*t = {g * duration:.4f}")
print(f" threshold depth 1/Q = {1 / quality:.1e}")
print(f" net growth rate 2g-kappa = {2 * g - kappa:.4e} 1/s")
print(f" lossless photons, sinh^2 = {n_ideal:.3f}")
print(f" lossless photons, full oscillator = {n_ideal_full:.3f}")
print(f" photons with loss = {n_loss:.3f}")
print(f" photons at threshold depth, same duration = {n_at:.4f}")
print(f" depth below threshold = {depth_low:.1e}, eps*Q = {x:.2f}")
print(f" steady photons below threshold = {n_steady:.4f}")
print(f" emitted flux below threshold = {kappa * n_steady:.3e} photons/s")
print(f" temperature = {temperature * 1e3:.0f} mK")
print(f" thermal photons = {n_thermal:.2e}")
print("all assertions hold")
```

It prints:

```
Full oscillator against sinh^2(gt), no loss
 eps=0.04 gt=2.0106 full n=13.41448 sinh^2=13.44702 rel.error=2.4e-03
 eps=0.02 gt=2.0106 full n=13.43887 sinh^2=13.44702 rel.error=6.1e-04
 eps=0.01 gt=2.0106 full n=13.44498 sinh^2=13.44702 rel.error=1.5e-04
Detuned drive, eps=0.01, amplitude growth rate divided by g
 delta=0.5g: full 0.8681, formula 0.8660
 delta=1.5g: full 0.0000
Threshold depth at Q=100 from the damped oscillator
 resonant: full 0.010000, formula 0.010000
 delta=kappa/2: full 0.014108, formula 0.014142
Density matrix with loss, g=1 (time in 1/g)
 above: kappa=1 t=1 n=0.70077 formula=0.70077 var P=0.18326
 at: kappa=2 t=2 n=0.87504 formula=0.87504 var P=0.25008
 below: kappa=4 t=10 n=0.16667 formula=0.16667 var P=0.33333
Worked example
 cavity frequency = 5.0 GHz
 modulation frequency = 10.0 GHz
 quality factor Q = 2000
 modulation depth eps = 1.0e-03
 duration = 200 ns
 drive periods = 2000
 omega0 = 3.1416e+10 1/s
 g = 1.5708e+07 1/s
 kappa = 1.5708e+07 1/s
 g*t = 3.1416
 threshold depth 1/Q = 5.0e-04
 net growth rate 2g-kappa = 1.5708e+07 1/s
 lossless photons, sinh^2 = 133.373
 lossless photons, full oscillator = 133.373
 photons with loss = 10.904
 photons at threshold depth, same duration = 0.6606
 depth below threshold = 2.5e-04, eps*Q = 0.50
 steady photons below threshold = 0.1667
 emitted flux below threshold = 2.618e+06 photons/s
 temperature = 20 mK
 thermal photons = 6.16e-06
all assertions hold
```
